# Why a spin-selective tunnel barrier restores spin injection into semiconductors: a program that tests the result

```python
"""
Spin injection from a ferromagnet F into a semiconductor N.
Result under test, for the polarization P = (J_up - J_down)/J entering N:
    P = (beta*r_F + gamma*r_b) / (r_F + r_N + r_b)
r_F = rho_F*lambda_F/(1-beta^2), r_N = rho_N*lambda_N, r_b = RA/(1-gamma^2)
beta, gamma : spin asymmetry of the F conductivity and interface conductance
rho, lambda : resistivity and spin diffusion length; RA : barrier
resistance-area product. The accumulation is a = phi_up - phi_down (volts).
Internal units are SI; 1 ohm um^2 = 1e-12 ohm m^2.
"""
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0, physical_constants
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

UM2 = 1e-12


def polarization(beta, r_F, gamma, r_b, r_N):
    return (beta * r_F + gamma * r_b) / (r_F + r_N + r_b)


def network(sig_F, flip_F, len_F, sig_N, flip_N, len_N, res_int, cells=600):
    """Two-spin resistor network; returns P, a_F/J and a_N/J at the interface."""
    n = 2 * cells
    h = np.repeat([len_F / cells, len_N / cells], cells)
    flip = np.repeat([flip_F, flip_N], cells) * h
    ab, rhs = np.zeros((5, 2 * n)), np.zeros(2 * n)
    halves, links = [], []
    for s in (0, 1):
        half = h / 2 / np.repeat([sig_F[s], sig_N[s]], cells)
        res = half[:-1] + half[1:]
        res[cells - 1] += res_int[s]
        g = 1 / res
        diag = flip.copy()
        diag[:-1] += g
        diag[1:] += g
        diag[0] += 1 / half[0]
        diag[-1] += 1 / half[-1]
        ab[2, s::2] = diag
        ab[0, 2 + s::2] = -g
        ab[4, s:2 * n - 2:2] = -g
        rhs[2 * (n - 1) + s] = -1 / half[-1]      # right end at -1 V, left at 0
        halves.append(half)
        links.append(g[cells - 1])
    ab[1, 1::2] = -flip
    ab[3, 0::2] = -flip
    phi = solve_banded((2, 2), ab, rhs).reshape(n, 2)
    left, right = phi[cells - 1], phi[cells]
    J = np.array(links) * (left - right)
    at_F = left - J * np.array([halves[s][cells - 1] for s in (0, 1)])
    at_N = right + J * np.array([halves[s][cells] for s in (0, 1)])
    total = J.sum()
    return ((J[0] - J[1]) / total, (at_F[0] - at_F[1]) / total,
            (at_N[0] - at_N[1]) / total)


# ---- rough parameters: CoFe-like metal / MgO / heavily doped n-silicon ----
T = 300.0
rho_F, lam_F, beta = 2e-7, 10e-9, 0.5
n_el, mob, tau = 3e25, 100e-4, 1e-9
RA, gamma, d_ox = 100 * UM2, 0.6, 1e-9
J = 1e7                                            # A/m^2
m_l, m_t, eps_r = 0.92, 0.19, 11.7                 # silicon valley masses
kT = k * T

# ---- semiconductor statistics, diffusion constant and spin resistance ----
m_dos = (m_l * m_t**2)**(1 / 3) * m_e
N_c = 12 * (m_dos * kT / (2 * np.pi * hbar**2))**1.5   # six valleys, two spins


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda u: u * u / (1 + np.exp(u * u - eta)), 0, 9, epsabs=1e-12)[0]


def fermi_minus_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda u: 1 / (1 + np.exp(u * u - eta)), 0, 9, epsabs=1e-12)[0]


def level_and_einstein(density):
    """Reduced Fermi level and D/mobility in volts."""
    eta = brentq(lambda x: N_c * fermi_half(x) / density - 1, -8, 12)
    return eta, kT / e * fermi_half(eta) / fermi_minus_half(eta)


eta, D_over_mob = level_and_einstein(n_el)
D = mob * D_over_mob
lam_N = np.sqrt(D * tau)
rho_N = 1 / (e * n_el * mob)
r_F = rho_F * lam_F / (1 - beta**2)
r_N = rho_N * lam_N
r_b = RA / (1 - gamma**2)

# spin-flip conductance of N from the density of states and the lifetime
step = 1e-3
dn_dE = N_c * (fermi_half(eta + step) - fermi_half(eta - step)) / (2 * step * kT)
flip_N = e**2 * dn_dE / (4 * tau)


def run_network(lam_metal, gam, ra, r_extra=0.0):
    sig_F = np.array([1 + beta, 1 - beta]) / (2 * rho_F)
    flip_F = 1 / (lam_metal**2 * np.sum(1 / sig_F))
    sig_N = np.array([0.5, 0.5]) / rho_N
    res = 2 * ra / np.array([1 + gam, 1 - gam]) + 2 * r_extra
    return network(sig_F, flip_F, 12 * lam_metal, sig_N, flip_N, 12 * lam_N, res)


def compare(lam_metal, gam, ra, r_extra=0.0):
    """Network against the closed formulas for P and both accumulations."""
    rf = rho_F * lam_metal / (1 - beta**2)
    rb = ra / (1 - gam**2)
    P = (beta * rf + gam * rb) / (rf + r_N + rb + r_extra)
    P_net, aF_net, aN_net = run_network(lam_metal, gam, ra, r_extra)
    assert np.isclose(P_net, P, rtol=5e-4), (P_net, P)
    assert np.isclose(aN_net, 2 * r_N * P, rtol=1e-3), (aN_net, 2 * r_N * P)
    assert np.isclose(aF_net, 2 * rf * (beta - P), rtol=3e-3), (aF_net, P)
    return P_net


P_direct = polarization(beta, r_F, 0, 0, r_N)
P_barrier = polarization(beta, r_F, gamma, r_b, r_N)
net_direct = compare(lam_F, 0.0, 0.0)
net_barrier = compare(lam_F, gamma, RA)
net_unselective = compare(lam_F, 0.0, RA)
assert net_unselective < net_direct < net_barrier
compare(lam_F, -0.3, 5 * UM2)
compare(lam_F, gamma, RA, 20 * UM2)
# raising only the spin resistance of F cures the transparent contact
lam_long = 100 * r_N * (1 - beta**2) / rho_F
net_long = compare(lam_long, 0.0, 0.0)
assert net_long > 0.98 * beta
# barrier that restores half of gamma
RA_half = (1 - gamma**2) * (r_N + r_F - 2 * beta * r_F / gamma)
assert np.isclose(run_network(lam_F, gamma, RA_half)[0], gamma / 2, rtol=5e-4)


# ---- origin of gamma: exact wave matching at a rectangular barrier ----
def transmission(k_in, kappa, k_out, d):
    x = np.exp(-kappa * d)
    M = np.array([[1, -1, -x, 0],
                  [-1j * k_in, kappa, -kappa * x, 0],
                  [0, x, 1, -1],
                  [0, -kappa * x, kappa, -1j * k_out]], dtype=complex)
    t = np.linalg.solve(M, np.array([-1, -1j * k_in, 0, 0], dtype=complex))[3]
    return k_out / k_in * abs(t)**2


k_up, k_dn, kap, k_sc = 10.0, 4.0, 10.0, 1.0        # 1/nm
gamma_toy = ((k_up - k_dn) * (kap**2 - k_up * k_dn)
             / ((k_up + k_dn) * (kap**2 + k_up * k_dn)))
toy = {}
for d in (0.5, 1.0):
    tu, td = (transmission(q, kap, k_sc, d) for q in (k_up, k_dn))
    toy[d] = ((tu - td) / (tu + td), tu + td)
    assert np.isclose(toy[d][0], gamma_toy, atol=1e-3)
toy_drop = toy[0.5][1] / toy[1.0][1]
assert np.isclose(toy_drop, np.exp(2 * kap * 0.5), rtol=1e-3)


# ---- neglected effect: drift of the injected spins ----
def outflow_velocity(v, diff, life):
    return (v + np.sqrt(v * v + 4 * diff / life)) / 2


# conservation check in reduced units: flux in = total relaxation rate
pts, span, v_test = 8000, 40.0, 1.0
dx = span / pts
tri = np.zeros((3, pts - 1))
tri[0, 1:] = 1 / dx**2 - v_test / (2 * dx)
tri[1] = -2 / dx**2 - 1
tri[2, :-1] = 1 / dx**2 + v_test / (2 * dx)
source = np.zeros(pts - 1)
source[0] = -(1 / dx**2 + v_test / (2 * dx))
spin = np.concatenate(([1.0], solve_banded((1, 1), tri, source), [0.0]))
assert np.isclose(trapezoid(spin, dx=dx), outflow_velocity(v_test, 1, 1), rtol=1e-3)

field_N = rho_N * J
r_N_drift = rho_N * D / outflow_velocity(mob * field_N, D, tau)
P_drift = polarization(beta, r_F, gamma, r_b, r_N_drift)


# ---- neglected effect: depletion layer in series, without selectivity ----
def action_shape(c):
    """Integral of sqrt(u^2-c) from sqrt(c) to 1 for a parabolic barrier."""
    q = np.sqrt(1 - c)
    return 0.5 * (q - c * np.log((1 + q) / np.sqrt(c)))


assert np.isclose(action_shape(0.3), quad(
    lambda u: np.sqrt(max(u * u - 0.3, 0)), np.sqrt(0.3), 1)[0], rtol=1e-5)


def depletion(phi_b):
    """Width and rough WKB resistance-area product; barrier phi_b in volts."""
    U0 = phi_b * e + eta * kT
    width = np.sqrt(2 * eps_r * epsilon_0 * U0 / (e**2 * n_el))
    energy = np.linspace(1e-6, 60, 60001)
    shape = action_shape(np.minimum(energy * kT / U0, 1.0))
    G = 0.0
    for count, m_norm, m_par in ((2, m_l, m_t), (4, m_t, np.sqrt(m_l * m_t))):
        action = 2 * width * np.sqrt(2 * m_norm * m_e * U0) / hbar * shape
        integrand = np.exp(-action) / (1 + np.exp(energy - eta))
        G += (count * e**2 * m_par * m_e * kT / (2 * np.pi**2 * hbar**3)
              * trapezoid(integrand, energy))
    return width, 1 / G


# ---- other neglected effects ----
m_cond = 3 / (1 / m_l + 2 / m_t)
mob_two = mob * m_cond / m_l
einstein_two = level_and_einstein(3 * n_el)[1]      # two valleys hold all electrons
r_N_two = np.sqrt(mob_two * einstein_two * tau) / (e * n_el * mob_two)
P_two = polarization(beta, r_F, gamma, r_b, r_N_two)

bias = J * RA
v_red = bias * e / kT


def supply(x):
    return quad(lambda t: np.log1p(np.exp(x - t)), 0, 50, epsabs=1e-12)[0]


bias_change = (supply(eta + v_red) - supply(eta)) / (
    v_red * np.log1p(np.exp(eta))) - 1
a_direct = 2 * r_N * P_direct * J
a_barrier = 2 * r_N * P_barrier * J
density_pol = a_barrier / (2 * D_over_mob)
phi_ox, m_ox = 1.0, 0.4                             # rough oxide barrier, eV and m_e
kappa_ox = np.sqrt(2 * m_ox * m_e * phi_ox * e) / hbar
mu_B = physical_constants["Bohr magneton"][0]
B_hanle = hbar / (2 * mu_B * tau)

# ---- output ----
print(f"Temperature: {T:.0f} K")
print(f"F resistivity: {rho_F*1e8:.0f} uohm cm")
print(f"F spin diffusion length: {lam_F*1e9:.0f} nm; beta = {beta}")
print(f"Si electron density: {n_el*1e-6:.1e} cm^-3")
print(f"Si mobility: {mob*1e4:.0f} cm2/Vs; spin lifetime: {tau*1e9:.0f} ns")
print(f"Si masses (m_e): long {m_l}, transverse {m_t}")
print(f"Barrier RA: {RA/UM2:.0f} ohm um2; gamma = {gamma}")
print(f"Oxide thickness: {d_ox*1e9:.0f} nm")
print(f"Current density: {J*1e-4:.0f} A/cm2")
print(f"Si effective density of states: {N_c*1e-6:.2e} cm^-3")
print(f"Si Fermi level above band edge: {eta*kT/e*1e3:.1f} meV")
print(f"kT/e: {kT/e*1e3:.2f} mV; D/mobility: {D_over_mob*1e3:.2f} mV")
print(f"Si diffusion constant: {D*1e4:.2f} cm2/s")
print(f"Si resistivity: {rho_N*1e5:.3f} mohm cm")
print(f"Si spin diffusion length: {lam_N*1e9:.0f} nm")
print(f"r_F: {r_F/UM2:.5f} ohm um2")
print(f"r_N: {r_N/UM2:.2f} ohm um2; r_N/r_F = {r_N/r_F:.0f}")
print(f"r_b: {r_b/UM2:.2f} ohm um2")
print(f"P direct: formula {P_direct:.4e}, network {net_direct:.4e}")
print(f"P barrier: formula {P_barrier:.4f}, network {net_barrier:.4f}")
print(f"P unselective barrier, same RA: network {net_unselective:.3e}")
print(f"Gain in P over an ideal zero-resistance contact: {P_barrier/P_direct:.0f}")
print(f"P direct with r_F raised to 100 r_N: network {net_long:.4f}")
print(f"RA for P = gamma/2: {RA_half/UM2:.2f} ohm um2")
for ra in (1, 10, 100, 1000):
    ps = polarization(beta, r_F, gamma, ra * UM2 / (1 - gamma**2), r_N)
    pu = polarization(beta, r_F, 0, ra * UM2, r_N)
    print(f"RA {ra} ohm um2: P = {ps:.4f}; with gamma=0: {pu:.2e}")
print(f"Si accumulation, direct: {a_direct*1e6:.4f} uV")
print(f"Si accumulation, barrier: {a_barrier*1e6:.1f} uV")
print(f"F accumulation, barrier: {2*r_F*(beta-P_barrier)*J*1e6:.5f} uV")
print(f"Toy k_up, k_down, kappa, k_N: {k_up}, {k_dn}, {kap}, {k_sc} 1/nm")
print(f"Toy gamma, thick limit: {gamma_toy:.4f}")
print(f"Toy gamma at 0.5 and 1.0 nm: {toy[0.5][0]:.4f}, {toy[1.0][0]:.4f}")
print(f"Toy transmission drop, 0.5 to 1.0 nm: factor {toy_drop:.3e}")
for phi_b in (0.3, 0.5):
    width, r_d = depletion(phi_b)
    P_d = (beta * r_F + gamma * r_b) / (r_F + r_N + r_b + r_d)
    print(f"Depletion, height {phi_b} eV: width {width*1e9:.2f} nm")
    print(f"  series RA (rough WKB estimate) {r_d/UM2:.2f} ohm um2; incoherent P = {P_d:.4f}")
print(f"Two heavy-axis valleys, same lifetime: r_N {r_N_two/UM2:.2f} ohm um2, P {P_two:.4f}")
print(f"Si field: {field_N*1e-2:.2f} V/cm")
print(f"Drift changes r_N by {100*(r_N_drift/r_N-1):.3f} %, P to {P_drift:.4f}")
print(f"Barrier voltage J*RA: {bias*1e3:.2f} mV")
print(f"Finite-bias change of conductance: {100*bias_change:.2f} %")
print(f"Spin polarization of Si density: {100*density_pol:.3f} %")
print(f"Oxide field from the applied voltage alone: {bias/d_ox*1e-8:.4f} MV/cm")
print(f"Assumed oxide barrier: {phi_ox} eV, mass {m_ox} m_e")
print(f"RA factor per 0.1 nm of oxide: {np.exp(2*kappa_ox*1e-10):.2f}")
print(f"Transverse field for one radian in tau: {B_hanle*1e3:.2f} mT")
print("OK")
```

It prints:

```
Temperature: 300 K
F resistivity: 20 uohm cm
F spin diffusion length: 10 nm; beta = 0.5
Si electron density: 3.0e+19 cm^-3
Si mobility: 100 cm2/Vs; spin lifetime: 1 ns
Si masses (m_e): long 0.92, transverse 0.19
Barrier RA: 100 ohm um2; gamma = 0.6
Oxide thickness: 1 nm
Current density: 1000 A/cm2
Si effective density of states: 2.74e+19 cm^-3
Si Fermi level above band edge: 12.2 meV
kT/e: 25.85 mV; D/mobility: 35.55 mV
Si diffusion constant: 3.56 cm2/s
Si resistivity: 2.081 mohm cm
Si spin diffusion length: 596 nm
r_F: 0.00267 ohm um2
r_N: 12.41 ohm um2; r_N/r_F = 4652
r_b: 156.25 ohm um2
P direct: formula 1.0746e-04, network 1.0746e-04
P barrier: formula 0.5559, network 0.5559
P unselective barrier, same RA: network 1.186e-05
Gain in P over an ideal zero-resistance contact: 5173
P direct with r_F raised to 100 r_N: network 0.4950
RA for P = gamma/2: 7.94 ohm um2
RA 1 ohm um2: P = 0.0672; with gamma=0: 9.94e-05
RA 10 ohm um2: P = 0.3345; with gamma=0: 5.95e-05
RA 100 ohm um2: P = 0.5559; with gamma=0: 1.19e-05
RA 1000 ohm um2: P = 0.5953; with gamma=0: 1.32e-06
Si accumulation, direct: 0.0267 uV
Si accumulation, barrier: 137.9 uV
F accumulation, barrier: -0.00298 uV
Toy k_up, k_down, kappa, k_N: 10.0, 4.0, 10.0, 1.0 1/nm
Toy gamma, thick limit: 0.1837
Toy gamma at 0.5 and 1.0 nm: 0.1836, 0.1837
Toy transmission drop, 0.5 to 1.0 nm: factor 2.203e+04
Depletion, height 0.3 eV: width 3.67 nm
  series RA (rough WKB estimate) 3.86 ohm um2; incoherent P = 0.5434
Depletion, height 0.5 eV: width 4.70 nm
  series RA (rough WKB estimate) 56.25 ohm um2; incoherent P = 0.4168
Two heavy-axis valleys, same lifetime: r_N 28.70 ohm um2, P 0.5069
Si field: 2.08 V/cm
Drift changes r_N by -0.174 %, P to 0.5559
Barrier voltage J*RA: 1.00 mV
Finite-bias change of conductance: 1.25 %
Spin polarization of Si density: 0.194 %
Oxide field from the applied voltage alone: 0.0100 MV/cm
Assumed oxide barrier: 1.0 eV, mass 0.4 m_e
RA factor per 0.1 nm of oxide: 1.91
Transverse field for one radian in tau: 5.69 mT
OK
```
